Floating conducting substrate under a lateral GaN switch: how much vertical blocking voltage does it add?

QUESTION

I am laying out a lateral GaN switch for 1200 V on a conducting substrate. The drain pad is small compared with everything connected to the source. With the substrate tied to the source, the buffer under the drain has to carry the full drain voltage. If I leave the substrate floating, two buffer paths share it: drain to substrate and substrate to source. I have been told this can double the vertical blocking voltage. Does it do so with my small drain pad? What sets the gain, how does it scale, and does it matter how fast the drain voltage rises?

ANSWER

Doubling requires equal sharing, and a small drain pad does not give equal sharing. If source and drain couple to an initially uncharged floating substrate through C_s and C_d, and each buffer path withstands V_b, then

V_max = V_b [1 + min(C_s/C_d, C_d/C_s)] ≤ 2V_b.

For the model device below, this gives 990 V, which misses the 1200 V target. The derivation also shows what would close the gap.

1. Model and conventions

The source is at 0, the drain at V ≥ 0 and the substrate at U. The gate is held at source potential and counts as part of the source. The substrate is an equipotential, and the capacitances do not depend on voltage. A path fails when the magnitude of the voltage across it exceeds V_b, whatever its sign. The lateral path from drain to source is taken to withstand every voltage considered here, so V_max is the vertical limit.

Five further quantities can enter:

• C_p, a capacitance from the substrate to a plate at source potential, such as a heat sink. Its insulation is taken to withstand at least V_b.
• Q, the net charge on the substrate before the drain voltage rises.
• G_s and G_d, ohmic leakage conductances from the substrate to source and drain.
• T, the duration of a linear rise of the drain voltage from 0 to V.

The charge on the substrate is the sum over its capacitors:

Q = (C_s + C_p) U − C_d (V − U).

For numbers I use parallel plates of equal buffer thickness t_b. All of these parameters are assumed: t_b = 5 µm, a breakdown field E_b = 180 V/µm, a relative permittivity of 9, an area A_s = 4 mm² at source potential and an area A_d = 0.4 mm² at drain potential. Hence

V_b = E_b t_b = 900 V
C_s = 63.8 pF
C_d = 6.38 pF.

The numerical results belong to this model device.

2. Dimensional analysis

There are nine quantities: V_max, V_b, C_s, C_d, C_p, Q, G_s, G_d and T. Their dimensions are built from three independent ones: voltage, charge and time. Six dimensionless groups remain, so

V_max/V_b = F(r, p, q, g, θ)

with

r = C_d/C_s
p = C_p/C_s
q = Q/(C_s V_b)
g = G_d/G_s
θ = T/τ, where τ = (C_s + C_p + C_d)/(G_s + G_d).

At fixed groups, V_max is proportional to V_b. Multiplying all capacitances, all conductances and Q by one common factor leaves V_max unchanged. Enlarging all areas, and Q with them, by one common factor at fixed layer thicknesses therefore gains nothing in voltage.

Below I vary one effect at a time. Unless a section says otherwise, p = q = 0 and leakage is absent.

3. The capacitance ratio r

With Q = 0 and C_p = 0, charge balance gives

U = V r/(1 + r)
V − U = V/(1 + r).

The two paths impose two conditions:

drain path: V ≤ V_b (1 + r)
source path: V ≤ V_b (1 + 1/r).

The smaller bound is V_b [1 + min(r, 1/r)], the result stated at the top. The ceiling also follows without any capacitance: V = (V − U) + U, and neither term may exceed V_b. Equality needs both paths to reach V_b together, which for an uncharged substrate means r = 1.

Small r. The drain path limits, and V_max = V_b (1 + r). The correction to the grounded-substrate value V_b is linear in r, with no higher terms. At the limit the substrate sits at U = r V_b, so the source path is loaded to the fraction r of its strength.

Large r. The source path limits, and V_max = V_b (1 + 1/r). Exchanging r and 1/r exchanges the roles of the two paths.

Crossover. It lies at r = 1. Write r = exp(δ). Then V_max/V_b = 1 + exp(−|δ|), and near the top

V_max/V_b = 2 − |δ| + δ²/2 − …

The maximum is a cusp, so a mismatch costs voltage in first order.

For parallel plates of equal thickness and permittivity, r = A_d/A_s. On the small-drain side this gives

V_max = E_b t_b (1 + A_d/A_s).

The permittivity has dropped out. Thickness enters through V_b and cancels from r. The relative sensitivity of V_max is 1 to thickness and r/(1 + r) to drain area. At r = 0.10, a small percentage change in thickness therefore does 11 times as much as the same percentage change in drain area.

If the total area A_s + A_d is fixed and the drain takes a fraction a of it, then r = a/(1 − a), and for a ≤ 1/2

V_max = V_b/(1 − a) = V_b (1 + a + a² + …).

The quadratic term appears because area given to the drain is taken from the source.

4. A plate at source potential: the parameter p

C_p is in parallel with C_s, so r is replaced by r/(1 + p):

V_max = V_b {1 + min[r/(1 + p), (1 + p)/r]}.

For r < 1 the gain over the grounded substrate is V_b r/(1 + p).

Small p: gain = V_b r (1 − p + …).
Large p: gain = V_b (r/p)(1 − 1/p + …).

The leading forms r and r/p meet at p = 1, where the gain is half its value without the plate. At large p the plate holds the substrate near source potential, although no wire connects them.

For r > 1 the plate first helps. V_max rises with p until p = r − 1, where it reaches 2V_b, and then falls.

In the model device, an assumed C_p of 100 pF lowers the limit from 990 V to 935 V.

5. Stored charge: the parameter q

Return to p = 0 and keep Q. Charge balance gives U = (C_d V + Q)/(C_s + C_d), and the two conditions become

drain path: V/V_b ≤ 1 + r + q
source path: V/V_b ≤ 1 + (1 − q)/r.

For |q| ≤ 1 + r neither path is overloaded at V = 0, and V_max is the smaller of the two bounds. They cross at

q* = 1 − r, that is Q* = V_b (C_s − C_d),

where V_max = 2V_b. A suitable charge thus restores the full doubling for any r.

Below q*, each added unit of charge raises V_max by 1/C_s. Above q*, it lowers V_max by 1/C_d. For a small drain pad the second slope is the steeper one, by the factor 1/r. Around q = 0 with r < 1, the correction is V_max = V_b (1 + r) + Q/C_s. Negative charge therefore lowers the limit.

For the model device the optimum is Q* = 51.6 nC. The target of 1200 V is met for Q between 13.4 nC and 55.5 nC.

6. Leakage and rise time: the parameters g and θ

Now set Q = 0 at the start and let the substrate leak. Current balance at the substrate during a linear rise, V(t) = V t/T, reads

(C_s + C_d) dU/dt + (G_s + G_d) U = C_d dV/dt + G_d V.

Define the capacitive and resistive sharing fractions

f₀ = r/(1 + r), f∞ = g/(1 + g).

Solving with U(0) = 0 gives, at the end of the rise, U = φV with

φ(θ) = f∞ + (f₀ − f∞) H(θ), H(θ) = [1 − exp(−θ)]/θ.

During the rise, dU/dt = (V/T) f(t), where f(t) = f∞ + (f₀ − f∞) exp(−t/τ). Since f(t) lies between 0 and 1, both path voltages grow throughout the rise and are largest at its end. If V is then held, U/V relaxes monotonically from φ to f∞. For a rise followed by an indefinite hold, the two endpoints therefore suffice:

V_max = V_b / max(φ, 1 − φ, f∞, 1 − f∞).

Fast rise, θ → 0. Here φ → f₀ and

V_max = V_b [1 + min(r, 1/r, g, 1/g)].

For r < 1 this has three regimes in g:

g < r: V_max = V_b (1 + g), set by the drain path after relaxation.
r ≤ g ≤ 1/r: V_max = V_b (1 + r), set by the drain path at the end of the rise.
g > 1/r: V_max = V_b (1 + 1/g), set by the source path after relaxation.

The crossovers are at g = r and g = 1/r. Leakage during a long hold can remove capacitive gain, but it cannot repair an overload that has already occurred during a fast rise.

Slow rise, θ → ∞. Here φ → f∞ and V_max = V_b [1 + min(g, 1/g)]. The capacitances have dropped out.

Between these limits, take r < g ≤ 1. The drain path at the end of the rise sets the limit, V_max = V_b/(1 − φ). The expansions of H are

small θ: H = 1 − θ/2 + θ²/6 − …
large θ: H = 1/θ − exp(−θ)/θ.

Inserting the leading corrections gives

small θ: V_max ≈ V_b (1 + r) {1 + (g − r) θ/[2(1 + g)]}
large θ: V_max ≈ V_b (1 + g) {1 − (g − r)/[(1 + r) θ]}.

The leading forms of H, namely 1 and 1/θ, meet at θ = 1. The crossover rise time is therefore T = τ.

If g = r, then f₀ = f∞ and the rise time has no influence. This happens when both paths have the same permittivity and the same resistivity, because area and thickness then enter C and G in the same way.

For numbers, assume G_s = 1 nA/V and G_d = 0.5 nA/V. Then g = 0.50 and τ = 46.8 ms. The slow limit is 1350 V, above the target, while the fast limit is 990 V, below it. A slow voltage sweep would pass this model device at 1200 V, and a fast edge to the same voltage would overload its drain path.

An assumed switching edge of 100 ns shifts the fast limit by 0.28 mV. To reach 1200 V safely in one linear rise, the condition 1 − φ ≤ V_b/V requires T ≥ 127 ms.

A rest at an intermediate voltage also works. Hold the drain at V₁ until U = f∞V₁, then raise it quickly to V. The drain path carries (1 − f∞)V₁ + (1 − f₀)(V − V₁). Setting this equal to V_b gives

V = V_b (1 + r) + V₁ (g − r)/(1 + g).

The second term is the stored-charge correction Q/C_s of section 5, with the charge supplied by leakage. For a final 1200 V, the rest voltage must be at least V₁ = 788 V in this model. That is below the fast limit, so the first step is itself allowed.

7. What the 1200 V target requires

Let v = V/V_b be the required voltage in units of the path strength. For an uncharged substrate and a fast rise, section 3 gives three cases:

v ≤ 1: a grounded substrate suffices.
1 < v ≤ 2: floating works if v − 1 ≤ r ≤ 1/(v − 1).
v > 2: no capacitance ratio works.

Here v = 1.33, so r must lie between 0.333 and 3. The small drain pad has r = 0.10. Each of the following changes, made alone, brings the fast vertical limit up to 1200 V:

• Enlarge the drain-connected area to 1.33 mm² at fixed source area.
• At fixed total area, give the drain a fraction 0.250 of it.
• Add 14.9 pF between drain and substrate, using a capacitor that withstands V_b.
• Thicken the buffer to 6.06 µm at the same breakdown field.

With a grounded substrate the required thickness would be 6.67 µm. With perfect sharing, r = 1, it would be 3.33 µm. The small drain pad therefore captures the fraction 0.18 of the thickness saving that a floating substrate can offer.

So treat the factor of 2 as the ceiling and C_d/C_s as the gain your layout provides. For a small drain pad and a fast edge, the fractional gain is the ratio of drain-side to source-side capacitance, and every capacitance from the substrate to source potential reduces it.